# Half a Spin Rotation in a Nonparabolic III-V Rashba Channel

## Problem

Electrons move in the lowest subband of a III-V quantum well, along a channel in the $x$ direction. The structure is asymmetric along its growth direction $z$, which couples spin to motion through the Rashba term:

$$H=\frac{\hbar^2(k_x^2+k_y^2)}{2m}+\alpha(\sigma_xk_y-\sigma_yk_x).$$

Here $\sigma_x,\sigma_y,\sigma_z$ are the Pauli matrices and $\alpha>0$ is the Rashba strength, an energy times a length. An electron enters at $x=0$ with $k_y=0$ and its spin along $+z$. The mass is $m=0.04\,m_e$, where $m_e$ is the free-electron mass, and $\alpha=10$ meV nm.

(a) How far must the electron travel for its spin to point along $-z$?

(b) Does the answer depend on the electron's energy, or on a barrier in its way?

(c) The band of a III-V channel is not parabolic. Which mass must the number 0.04 then stand for?

"Half a rotation" means that the spin vector $(\langle\sigma_x\rangle,\langle\sigma_y\rangle,\langle\sigma_z\rangle)$ turns through $\pi$. Lengths are in nm and energies in meV; the useful constant is $\hbar^2/m_e=76.200$ meV nm².

## Hints

1. With $k_y=0$ one spin component is conserved. Use its eigenstates as a basis.
2. A static channel conserves energy, not wave number. Fix $E$ and find the wave number of each spin state.
3. The initial spin is an equal sum of the two basis states. Follow their relative phase, and compute the spin vector before deciding what phase means half a rotation.
4. For the barrier, try to absorb the Rashba term into a position-dependent rotation of the spinor.
5. For the nonparabolic band, ask how much $k$ must change to make up a small energy shift. The slope of the band at the Fermi energy decides this.

## Solution

### Two wave numbers at one energy

For $k_y=0$ and $k_x=k$ the spin term is $-\alpha k\sigma_y$. The eigenstates of $\sigma_y$ with eigenvalues $\pm1$ are

$$|\pm\rangle=\frac{1}{\sqrt2}\begin{pmatrix}1\\ \pm i\end{pmatrix},\qquad E_\pm(k)=\frac{\hbar^2k^2}{2m}\mp\alpha k .$$

Define $q=m\alpha/\hbar^2$, which is an inverse length. Setting $E_\pm(k)=E$ and multiplying by $2m/\hbar^2$ gives

$$k^2\mp2qk-\frac{2mE}{\hbar^2}=0,\qquad k_\pm=\kappa\pm q,\qquad \kappa=\sqrt{\frac{2mE}{\hbar^2}+q^2}.$$

The positive square root is the forward-moving wave, as its velocity shows:

$$v_\pm=\frac1\hbar\frac{dE_\pm}{dk}=\frac{\hbar k_\pm}{m}\mp\frac{\alpha}{\hbar}=\frac{\hbar}{m}(k_\pm\mp q)=\frac{\hbar\kappa}{m}.$$

Both spin states therefore travel at the same speed. Their wave numbers differ by

$$k_+-k_-=2q=\frac{2m\alpha}{\hbar^2},$$

from which the energy has dropped out.

### From phase to spin direction

Spin up along $z$ is $(|+\rangle+|-\rangle)/\sqrt2$, since the lower components cancel. After a distance $x$ each part has acquired its own phase:

$$\psi(x)=\frac{e^{i\kappa x}}{\sqrt2}\left(e^{iqx}|+\rangle+e^{-iqx}|-\rangle\right)
=e^{i\kappa x}\begin{pmatrix}\cos qx\\-\sin qx\end{pmatrix}.$$

The lower component follows from $\tfrac12(ie^{iqx}-ie^{-iqx})=\tfrac i2(2i\sin qx)=-\sin qx$. The spin components are

$$\langle\sigma_z\rangle=\cos^2qx-\sin^2qx=\cos2qx,$$

$$\langle\sigma_x\rangle=-2\sin qx\cos qx=-\sin2qx,\qquad \langle\sigma_y\rangle=0 .$$

The spin vector turns in the $xz$ plane, from $+z$ towards $-x$, through the angle $\theta=2qx$. The spinor components contain half this angle. Setting $qx=\pi$ would restore the original spin direction, so it describes a full rotation of the vector. Half a rotation requires $2qL=\pi$:

$$L=\frac{\pi}{2q}=\frac{\pi\hbar^2}{2m\alpha}.$$

Reversing the sign of $\alpha$ reverses the sense of rotation and leaves the length unchanged. A spin injected along $\pm y$ is an eigenstate and does not rotate. As $\alpha$ tends to zero the length grows without limit.

### The number

First, $\hbar^2/m=76.200/0.04=1905.0$ meV nm². Then

$$L=\frac{\pi\times1905.0\ \text{meV nm}^2}{2\times10\ \text{meV nm}}=299.24\ \text{nm}.$$

This answers (a): about 299 nm, or 5655 bohr. In Hartree atomic units the formula is $L=\pi/(2m\alpha)$. A length of 300 nm would need $\alpha=9.975$ meV nm.

The same result can be read in time. At wave number $\kappa$ the two spin states are split by $2\alpha\kappa$, so the spin precesses at the rate $2\alpha\kappa/\hbar$. The transit time is $L/v=mL/(\hbar\kappa)$. Their product is $2m\alpha L/\hbar^2$: a faster electron precesses faster but spends less time in the channel, and for a parabolic band the two effects cancel.

For a sheet density $n=10^{12}$ cm⁻² $=0.01$ nm⁻², with two spin states per wave vector, the Fermi wave number is $k_F=\sqrt{2\pi n}=0.2507$ nm⁻¹. The spin splitting there is $2\times10\times0.2507=5.01$ meV. The speed is 725 nm/ps, and the transit takes about 0.41 ps.

### Energy and barriers

The formula for $k_+-k_-$ already settles the first half of (b). As a test, the wave numbers were found from numerical eigenvalues of $H$ at 5, 60 and 200 meV; each energy gave 299.24 nm.

Now add a spin-independent potential $U(x)$, and let $\alpha$ vary along the channel so that it vanishes in the leads. Write $p=-i\,d/dx$ and $q(x)=m\alpha(x)/\hbar^2$. The Hermitian form of the Rashba term is $-\tfrac12\sigma_y(\alpha p+p\alpha)$. Because $\sigma_y^2=1$, completing the square gives

$$H=\frac{\hbar^2}{2m}\left[p-q(x)\sigma_y\right]^2-\frac{\hbar^2q(x)^2}{2m}+U(x).$$

Let

$$\psi(x)=e^{i\Theta(x)\sigma_y}\varphi(x),\qquad \Theta(x)=\int_0^xq(x')\,dx'.$$

Differentiating the exponential produces $q\sigma_y$, so $(p-q\sigma_y)\psi=e^{i\Theta\sigma_y}p\varphi$. The equation for $\varphi$ then contains no spin matrix:

$$\left[\frac{\hbar^2p^2}{2m}+U(x)-\frac{\hbar^2q(x)^2}{2m}\right]\varphi=E\varphi .$$

Reflections affect both components of $\varphi$ equally. The transmitted wave has the initial spinor rotated by $e^{i\Theta(L)\sigma_y}$, and for constant $\alpha$ this is the rotation found above. The barrier changes how many electrons arrive, but not their spin direction. The argument requires a parabolic band, $k_y=0$ and a spin-independent potential that varies along $x$ alone.

This was tested by solving the scattering problem on a lattice, with leads free of Rashba coupling. A Gaussian barrier of height 80 meV and standard deviation 3 nm stood in the path of a 60 meV electron. The transmission was 0.409, and the half-rotation length, located from the transmitted spin, was again 299.24 nm.

### The mass in a nonparabolic band

A common model for the conduction band is

$$\varepsilon(1+a\varepsilon)=\frac{\hbar^2k^2}{2m_b},$$

where $\varepsilon$ is measured from the subband bottom, $m_b$ is the mass there and $a$ is the nonparabolicity. Differentiation gives

$$(1+2a\varepsilon)\frac{d\varepsilon}{dk}=\frac{\hbar^2k}{m_b},\qquad\text{so}\qquad \frac{d\varepsilon}{dk}=\frac{\hbar^2k}{m(\varepsilon)},\quad m(\varepsilon)=m_b(1+2a\varepsilon).$$

This $m(\varepsilon)$ is the momentum mass $\hbar k/v$ of the band without spin-orbit coupling.

With the Rashba term, the spin state $s=\pm1$ at the Fermi energy $E_F$ satisfies $\varepsilon(k)=E_F+s\alpha k$. Insert this into the band equation and collect powers of $k$:

$$\left(\frac{\hbar^2}{2m_b}-a\alpha^2\right)k^2-s\alpha(1+2aE_F)k-E_F(1+aE_F)=0 .$$

The square root in the solution is the same for both $s$, so it cancels from the difference of the positive roots. With $m_F=m(E_F)$,

$$k_+-k_-=\frac{\alpha(1+2aE_F)}{\hbar^2/(2m_b)-a\alpha^2}
=\frac{2m_F\alpha}{\hbar^2}\,\frac{1}{1-2m_ba\alpha^2/\hbar^2}.$$

To first order in $\alpha$ this is the parabolic result with $m=m_F$. The answer to (c) is therefore the momentum mass at the Fermi energy, and $\alpha$ is likewise its value there, taken as the spin splitting at the Fermi wave number divided by $2k_F$. For $a=1.5$ eV⁻¹ and the density above, numerical roots of the dispersion give 299.20 nm. The remaining correction is 0.04 nm, far below the uncertainty of any realistic $\alpha$.

### Beside a real channel

The parameters are rough typical values for an indium-rich InGaAs quantum well about 10 nm wide. Infinite walls and a mass of 0.04 would put the next subband $3\hbar^2\pi^2/(2mW^2)=282$ meV above the first, where $W$ is the well width. Finite walls reduce this gap, but the estimate supports the use of one subband at the chosen density.

A wide channel breaks the assumption $k_y=0$. An electron flying straight at 30° to the channel covers $299.24/\cos30^\circ=346$ nm before reaching the far end. Followed along this straight path, its spin turns through 208° about an in-plane axis perpendicular to the path and arrives with $\langle\sigma_z\rangle=-0.884$ instead of $-1$. This picture neglects the slightly different directions of the two spin waves, which can change the value by about 0.01, depending on how the electron enters the channel.

Scattering is the more serious limit. The mean free path is $\hbar k_F\mu/e$, where $\mu$ is the mobility. A rough cold value of 50,000 cm²/Vs gives 825 nm. This is well above the required length, yet with randomly distributed free paths about 30% of the electrons still scatter within 299 nm. A rough room-temperature value of 10,000 cm²/Vs gives 165 nm, so an electron is then likely to change direction on the way. Each new direction brings a new rotation axis, and rotations about different axes do not commute. The one-dimensional barrier argument no longer protects the final spin, and 299 nm should not be taken as a room-temperature design length for a wide channel.

## Variation 1: the wrong mass, and a warm channel

**Question.** Keep $m_F=0.04\,m_e$, $\alpha=10$ meV nm, $n=10^{12}$ cm⁻² and $a=1.5$ eV⁻¹. What length would result from using the band-bottom mass by mistake? If $\alpha$ did not depend on energy, how much would the energy spread at 300 K blur the final spin in a channel of the correct length?

**Solution.** First find $E_F$. Put $m_b=m_F/(1+2aE_F)$ into the band equation and define $K=\hbar^2k_F^2/(2m_F)$:

$$E_F(1+aE_F)=K(1+2aE_F),\qquad aE_F^2+(1-2aK)E_F-K=0 .$$

The discriminant is $(1-2aK)^2+4aK=1+4a^2K^2$, and the positive root is

$$E_F=\frac{2aK-1+\sqrt{1+4a^2K^2}}{2a}=65.2\ \text{meV}.$$

The mass ratio is $1+2\times1.5\times0.0652=1.196$, so $m_b=0.04/1.196\approx0.0335$ in units of $m_e$. Since $L\propto1/m$, the mistaken length is $299.24\times1.196\approx358$ nm, about 20% too long. Electrons at the Fermi energy would turn through about 215° in such a channel.

For the thermal question, an electron of energy $\varepsilon$ turns through $\theta(\varepsilon)=\pi m(\varepsilon)/m_F$ to first order in $\alpha$. Average $\cos\theta$ over $\varepsilon>0$ with the normalized weight $-\partial f/\partial\varepsilon$, where $f$ is the Fermi function. This weight selects the electrons that carry current under a small bias if all have the same transmission. Holding $\alpha$ and the chemical potential fixed, the average final $\langle\sigma_z\rangle$ is $-1.0000$ at 4 K and $-0.951$ at 300 K.

The loss in this calculation comes from a mass that grows with energy while $\alpha$ is held fixed: with $a=0$ every electron would turn through $\pi$. In a real III-V well the coupling to the valence bands that makes the mass grow also makes $\alpha$ fall with energy. The angle follows the product $m(\varepsilon)\alpha(\varepsilon)$, in which the two changes offset each other, and the fall of $\alpha$ can outweigh the rise of the mass, so that faster electrons turn through less than $\pi$. The value $-0.951$ belongs to the constant-$\alpha$ model and is not a prediction for a real well. The average leaves out scattering, which in a wide channel changes the rotation axis and must be treated separately.

## Variation 2: the crystal direction

**Question.** A III-V crystal also lacks inversion symmetry in its bulk, which adds a Dresselhaus term. Let $x$ and $y$ now be the [100] and [010] axes of a well grown along [001], and take

$$H_D=\gamma\left[\sigma_xk_x(k_y^2-k_z^2)+\sigma_yk_y(k_z^2-k_x^2)\right],\qquad k_z^2=\left(\frac{\pi}{W}\right)^2,$$

with the rough value $\gamma=30$ meV nm³ and $W=10$ nm. Here $k_z^2$ stands for its average in a well with infinite walls. How does the half-rotation length depend on the direction of the channel, with $m$, $\alpha$ and $k_F$ fixed?

**Solution.** Write the total spin splitting as $2\Lambda k_F$. To first order in the spin-orbit coupling the speed is $\hbar k_F/m$, and the precession argument gives $L=\pi\hbar^2/(2m\Lambda)$. In each case below the rotation axis lies in the plane of the well, so a spin along $z$ still reverses fully.

Along [100], $k_y=0$ and the spin terms are $-\alpha k\sigma_y-\beta k\sigma_x$, with $\beta=\gamma k_z^2=2.96$ meV nm. The two parts are perpendicular, so $\Lambda=\sqrt{\alpha^2+\beta^2}$ and

$$L_{[100]}=\frac{299.24\times10}{\sqrt{10^2+2.96^2}}=287\ \text{nm}.$$

Along [110], $k_x=k_y=k/\sqrt2$. The Rashba term is $\alpha k(\sigma_x-\sigma_y)/\sqrt2$. The Dresselhaus term is $-\beta'k(\sigma_x-\sigma_y)/\sqrt2$, where

$$\beta'=\gamma\left(k_z^2-\tfrac12k_F^2\right)=2.02\ \text{meV nm}.$$

The terms oppose each other, and $\Lambda=\alpha-\beta'$. Along $[1\bar10]$, $k_y=-k_x$, and both terms are negative multiples of $(\sigma_x+\sigma_y)/\sqrt2$. They add, and $\Lambda=\alpha+\beta'$. Hence

$$L_{[110]}=\frac{299.24\times10}{10-2.02}=375\ \text{nm},\qquad
L_{[1\bar10]}=\frac{299.24\times10}{10+2.02}=249\ \text{nm}.$$

Reversing the sign of either $\alpha$ or $\gamma$ exchanges the two diagonals. In a channel kept at 299 nm, the spin would turn through about 144° along [110] and 216° along $[1\bar10]$.

The infinite walls exaggerate these differences. In a real well the wave function spreads into the barriers, which lowers the average of $k_z^2$; for walls of 500 meV it falls to about half the value used here. The three lengths then lie closer together, though their order stays the same.

Even so, the crystal direction matters far more than the 0.04 nm correction found in the solution. A channel can be cut to the Rashba length alone if $|\beta'|$ and $|\beta|$ are small compared with $|\alpha|$; otherwise its direction, and the relative sign of the two couplings, must be known. The values used here are collected in the numerical output below.

## Computed values

```
mass: 0.040 electron masses
Rashba strength: 10.0 meV nm
hbar^2/m_e: 76.200 meV nm^2
hbar^2/m: 1905.0 meV nm^2
wave-number difference 2 m alpha/hbar^2: 0.010499 1/nm
half-rotation length: 299.24 nm
half-rotation length: 5655 bohr
Rashba strength for exactly 300 nm: 9.975 meV nm
length from eigenvalues at 5 meV: 299.24 nm
length from eigenvalues at 60 meV: 299.24 nm
length from eigenvalues at 200 meV: 299.24 nm
length from scattering with barrier: 299.24 nm
transmission of that barrier at 60 meV: 0.409
final spin z behind barrier: -1.00000
spin x behind barrier at half the length: -1.00000
electron density: 1.0e+12 1/cm^2
Fermi wave number: 0.2507 1/nm
spin splitting at Fermi wave number: 5.01 meV
velocity: 725 nm/ps
transit time: 0.412 ps
nonparabolicity: 1.50 1/eV
Fermi energy above subband bottom: 65.2 meV
band-bottom mass: 0.0335 electron masses
length from nonparabolic roots: 299.20 nm
wrong length from band-bottom mass: 357.7 nm
thermal mean final spin z at 4 K: -1.0000
thermal mean final spin z at 300 K: -0.951
Dresselhaus coefficient: 30 meV nm^3
well width: 10 nm
linear Dresselhaus strength, [100]: 2.96 meV nm
net Dresselhaus strength, diagonals: 2.02 meV nm
length along [100] with Dresselhaus: 287 nm
length along [110] with Dresselhaus: 375 nm
length along [1-10] with Dresselhaus: 249 nm
path at 30 degrees to the channel: 346 nm
rotation on that path: 208 degrees
final spin z on that path: -0.884
mean free path at 50000 cm^2/Vs: 825 nm
mean free path at 10000 cm^2/Vs: 165 nm
gap to next subband, infinite walls: 282 meV
```
